**Bulk exciton binding energy in GaAs: formula against direct calculation**

The program tests $E_b=\mathrm{Ry}\,\mu/\varepsilon^2$ and $a=a_H\varepsilon/\mu$, where $\mu$ is the reduced mass in free-electron masses, $\varepsilon$ the static relative permittivity, and $\mathrm{Ry}$ and $a_H$ the hydrogen energy and Bohr radius for an infinitely heavy nucleus. For $\mu=0.058$ and $\varepsilon=12.9$ the output shows $E_b=4.742$ meV and $a=11.77$ nm. It asserts that a finite-difference diagonalization reproduces the 1s, 2s and 2p levels to one part in $10^4$, and that the two-particle Hamiltonian, applied in all six coordinates at one generic point, gives the predicted energy. Further assertions cover the completed-square identity for a Gaussian trial state, the response of $E_b$ to changes of $\mu$ and $\varepsilon$, and the field at which the potential saddle reaches the ground level. The directional average of the four-band Luttinger Hamiltonian is asserted to be $\gamma_1$ times the unit matrix; the resulting lower bound on the binding is 3.73 meV. The Haken correction for incomplete ionic screening is asserted to lie between its first-order value and 1.2 times that value, and comes out as 0.19 meV. The gap, electron mass, phonon energy, Luttinger parameters and other secondary inputs are rough typical values.

## Verification by program

```python
# Result under test: a bulk exciton with isotropic parabolic bands and static
# Coulomb attraction has binding energy E_b = Ry * mu / eps**2 and radius
# a = a_H * eps / mu.  mu: reduced mass / free-electron mass; eps: static
# relative permittivity; Ry, a_H: hydrogen energy and Bohr radius for an
# infinitely heavy nucleus.  Internal units: eV and nm.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar

# Inputs given for GaAs
mu, eps = 0.058, 12.9
# Rough typical GaAs values, used for secondary estimates only
m_electron = 0.067
gap = 1.52
lattice = 0.565
eps_high = 10.9
phonon = 0.036
gamma1, gamma2, gamma3 = 7.0, 2.1, 2.9
refractive_index = 3.6

rydberg = const.value('Rydberg constant times hc in eV')
bohr = const.value('Bohr radius') * 1e9
kin0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
coul0 = const.e / (4 * np.pi * const.epsilon_0) * 1e9     # eV nm
hc = const.h * const.c / const.e * 1e9                    # eV nm
k_boltz = const.k / const.e                             # eV/K

binding = rydberg * mu / eps**2
radius = bohr * eps / mu
m_hole = 1 / (1 / mu - 1 / m_electron)
m_total = m_electron + m_hole


def radial_levels(mass, permittivity, ang=0, count=1, extra=None):
    """Lowest radial eigenvalues by finite differences, in eV."""
    n_points = 8000
    step = 40 * radius / (n_points + 1)
    r = step * np.arange(1, n_points + 1)
    kin = kin0 / mass
    pot = -coul0 / (permittivity * r) + kin * ang * (ang + 1) / r**2
    if extra is not None:
        pot = pot + extra(r)
    diagonal = 2 * kin / step**2 + pot
    off = -kin / step**2 * np.ones(n_points - 1)
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select='i', select_range=(0, count - 1))


# Radial diagonalization against the closed form
s_levels = radial_levels(mu, eps, count=2)
p_level = radial_levels(mu, eps, ang=1)[0]
assert abs(s_levels[0] / -binding - 1) < 1e-4
assert abs(s_levels[1] / (-binding / 4) - 1) < 1e-4
assert abs(p_level / (-binding / 4) - 1) < 1e-4

# Two-particle Hamiltonian applied in all six Cartesian coordinates
coords = sp.symbols('xe ye ze xh yh zh', real=True)
separation = sp.sqrt(sum((coords[i] - coords[i + 3])**2 for i in range(3)))
wavevector = (0.03, -0.02, 0.05)
phase = sum(wavevector[i] * (m_electron * coords[i]
            + m_hole * coords[i + 3]) / m_total for i in range(3))
pair_state = sp.exp(-separation / radius + sp.I * phase)
point = dict(zip(coords, (3.1, -2.0, 5.3, -4.2, 1.7, 0.6)))
h_state = 0
for i, coordinate in enumerate(coords):
    particle_mass = m_electron if i < 3 else m_hole
    h_state -= kin0 / particle_mass * sp.diff(pair_state, coordinate, 2)
h_state -= coul0 / (eps * separation) * pair_state
local_energy = complex(sp.N(h_state.subs(point))
                       / sp.N(pair_state.subs(point)))
k_squared = sum(k**2 for k in wavevector)
expected = kin0 * k_squared / m_total - binding
assert abs(local_energy - expected) < 1e-6 * binding

# Completed-square identity on a Gaussian, in the scaled radius x = r/a
width = 1.7


def trial(x):
    return np.exp(-(x / width)**2)


def trial_slope(x):
    return -2 * x / width**2 * trial(x)


norm = quad(lambda x: x**2 * trial(x)**2, 0, 20)[0]
kinetic = kin0 / (mu * radius**2) * quad(
    lambda x: x**2 * trial_slope(x)**2, 0, 20)[0] / norm
attraction = -coul0 / (eps * radius) * quad(
    lambda x: x * trial(x)**2, 0, 20)[0] / norm
square = kin0 / (mu * radius**2) * quad(
    lambda x: x**2 * (trial_slope(x) + trial(x))**2, 0, 20)[0] / norm
gauss_energy = kinetic + attraction
assert abs(gauss_energy - (-binding + square)) < 1e-6 * binding
assert gauss_energy > -binding

# Change of the binding energy (minus the ground level) when an input rises,
# from repeated diagonalization with central differences
d_mu, d_eps = 0.001, 0.1
change_mu = (radial_levels(mu - d_mu, eps)[0]
             - radial_levels(mu + d_mu, eps)[0]) / 2
change_eps = (radial_levels(mu, eps - d_eps)[0]
              - radial_levels(mu, eps + d_eps)[0]) / 2
assert abs(change_mu / (binding * d_mu / mu) - 1) < 2e-3
assert abs(change_eps / (-2 * binding * d_eps / eps) - 1) < 2e-3

# Incomplete ionic screening at short distance: Haken potential
length_e = np.sqrt(kin0 / (m_electron * phonon))
length_h = np.sqrt(kin0 / (m_hole * phonon))
ionic = coul0 * (1 / eps_high - 1 / eps)


def haken_extra(r):
    return -ionic / r * (np.exp(-r / length_e) + np.exp(-r / length_h)) / 2


haken_level = radial_levels(mu, eps, extra=haken_extra)[0]
haken_shift = s_levels[0] - haken_level
first_order = ionic / 2 * sum(
    4 / radius**3 / (2 / radius + 1 / length)**2
    for length in (length_e, length_h))
assert first_order < haken_shift < 1.2 * first_order

# Four-band valence Hamiltonian, hole energy in units hbar^2/(2 m0)
j_plus = np.diag([np.sqrt(3), 2, np.sqrt(3)], 1).astype(complex)
j_ops = [(j_plus + j_plus.conj().T) / 2,
         (j_plus - j_plus.conj().T) / 2j,
         np.diag([1.5, 0.5, -0.5, -1.5]).astype(complex)]


def luttinger(k):
    matrix = (gamma1 + 2.5 * gamma2) * np.dot(k, k) * np.eye(4, dtype=complex)
    for i in range(3):
        matrix -= 2 * gamma2 * k[i]**2 * j_ops[i] @ j_ops[i]
        for j in range(i + 1, 3):
            anti = j_ops[i] @ j_ops[j] + j_ops[j] @ j_ops[i]
            matrix -= 2 * gamma3 * k[i] * k[j] * anti
    return matrix


average = np.zeros((4, 4), dtype=complex)
nodes, weights = np.polynomial.legendre.leggauss(4)
for cosine, weight in zip(nodes, weights):
    sine = np.sqrt(1 - cosine**2)
    for angle in 2 * np.pi * np.arange(8) / 8:
        direction = np.array([sine * np.cos(angle),
                              sine * np.sin(angle), cosine])
        average += weight / 16 * luttinger(direction)
assert np.allclose(average, gamma1 * np.eye(4), atol=1e-12)
heavy_100 = 1 / np.linalg.eigvalsh(luttinger(np.array([1., 0, 0])))[0]
heavy_111 = 1 / np.linalg.eigvalsh(luttinger(np.ones(3) / np.sqrt(3)))[0]
assert abs(heavy_100 * (gamma1 - 2 * gamma2) - 1) < 1e-10
assert abs(heavy_111 * (gamma1 - 2 * gamma3) - 1) < 1e-10
mu_s = 1 / (1 / m_electron + average[0, 0].real)
binding_s = rydberg * mu_s / eps**2

# Field at which the potential saddle reaches the ground level
field = binding / (8 * radius)                            # V/nm
saddle = minimize_scalar(
    lambda r: coul0 / (eps * r) + field * r,
    bounds=(0.1 * radius, 50 * radius), method='bounded')
assert abs(saddle.fun / binding - 1) < 1e-6

# Luminescence line and remaining estimates
line = gap - binding
wave_gap, wave_line = hc / gap, hc / line
photon_k = 2 * np.pi * refractive_index * line / hc
recoil = kin0 * photon_k**2 / m_total
sphere = 4 * np.pi * radius**3 / 3
overlap_density = 1e21 / sphere
cells = sphere / (lattice**3 / 4)

print(f'Reduced mass: {mu:.3f} m0')
print(f'Static relative permittivity: {eps:.1f}')
print(f'Hydrogen energy Ry: {rydberg:.4f} eV')
print(f'Hydrogen Bohr radius: {bohr:.5f} nm')
print(f'Permittivity squared: {eps**2:.2f}')
print(f'Ry times reduced mass: {rydberg * mu:.5f} eV')
print(f'Binding energy, formula: {binding * 1e3:.3f} meV')
print(f'Binding energy, formula: {binding:.6f} eV')
print(f'Binding energy, diagonalized: {-s_levels[0] * 1e3:.3f} meV')
print(f'Exciton radius a: {radius:.2f} nm')
print(f'2s level, diagonalized: {s_levels[1] * 1e3:.3f} meV')
print(f'2p level, diagonalized: {p_level * 1e3:.3f} meV')
print(f'1s-2s spacing: {(s_levels[1] - s_levels[0]) * 1e3:.3f} meV')
print(f'Gaussian trial width: {width:.1f} a')
print(f'Gaussian trial energy: {gauss_energy * 1e3:.3f} meV')
print(f'Binding change for mass +{d_mu}: {change_mu * 1e3:+.3f} meV')
print(f'Binding change for eps +{d_eps}: {change_eps * 1e3:+.3f} meV')
print(f'Rough electron mass: {m_electron:.3f} m0')
print(f'Implied hole mass: {m_hole:.3f} m0')
print(f'Rough low-temperature gap: {gap:.2f} eV')
print(f'Exciton line energy: {line:.4f} eV')
print(f'Wavelength at gap: {wave_gap:.1f} nm')
print(f'Wavelength of exciton line: {wave_line:.1f} nm')
print(f'Line shift from gap: {wave_line - wave_gap:.2f} nm')
print(f'Rough refractive index: {refractive_index:.1f}')
print(f'Centre-of-mass energy at photon K: {recoil * 1e3:.3f} meV')
print(f'Rough lattice constant: {lattice:.3f} nm')
print(f'Radius / lattice constant: {radius / lattice:.1f}')
print(f'Primitive cells in sphere of radius a: {cells:.2e}')
print(f'Binding energy / gap: {100 * binding / gap:.2f} percent')
for temperature in (10, 77, 300):
    print(f'kT at {temperature} K: {k_boltz * temperature * 1e3:.2f} meV')
print(f'Temperature with kT = E_b: {binding / k_boltz:.0f} K')
print(f'Rough high-frequency permittivity: {eps_high:.1f}')
print(f'Rough optical phonon energy: {phonon * 1e3:.0f} meV')
print(f'Electron polaron length: {length_e:.2f} nm')
print(f'Hole polaron length: {length_h:.2f} nm')
print(f'Haken shift of binding, first order: {first_order * 1e3:.3f} meV')
print(f'Haken shift of binding, full: {haken_shift * 1e3:.3f} meV')
print(f'Rough Luttinger gammas: {gamma1}, {gamma2}, {gamma3}')
print(f'Heavy-hole mass along [100]: {heavy_100:.3f} m0')
print(f'Heavy-hole mass along [111]: {heavy_111:.3f} m0')
print(f'Four-band s-state reduced mass: {mu_s:.4f} m0')
print(f'Four-band lower bound on binding: {binding_s * 1e3:.2f} meV')
print(f'Lower bound / simple model: {binding_s / binding:.3f}')
print(f'Saddle field E_b/(8 e a): {field * 1e4:.3f} kV/cm')
print(f'Density of one pair per sphere: {overlap_density:.2e} cm^-3')
print('checks complete')
```

Printed output:

```
Reduced mass: 0.058 m0
Static relative permittivity: 12.9
Hydrogen energy Ry: 13.6057 eV
Hydrogen Bohr radius: 0.05292 nm
Permittivity squared: 166.41
Ry times reduced mass: 0.78913 eV
Binding energy, formula: 4.742 meV
Binding energy, formula: 0.004742 eV
Binding energy, diagonalized: 4.742 meV
Exciton radius a: 11.77 nm
2s level, diagonalized: -1.186 meV
2p level, diagonalized: -1.186 meV
1s-2s spacing: 3.557 meV
Gaussian trial width: 1.7 a
Gaussian trial energy: -3.980 meV
Binding change for mass +0.001: +0.082 meV
Binding change for eps +0.1: -0.074 meV
Rough electron mass: 0.067 m0
Implied hole mass: 0.432 m0
Rough low-temperature gap: 1.52 eV
Exciton line energy: 1.5153 eV
Wavelength at gap: 815.7 nm
Wavelength of exciton line: 818.2 nm
Line shift from gap: 2.55 nm
Rough refractive index: 3.6
Centre-of-mass energy at photon K: 0.058 meV
Rough lattice constant: 0.565 nm
Radius / lattice constant: 20.8
Primitive cells in sphere of radius a: 1.51e+05
Binding energy / gap: 0.31 percent
kT at 10 K: 0.86 meV
kT at 77 K: 6.64 meV
kT at 300 K: 25.85 meV
Temperature with kT = E_b: 55 K
Rough high-frequency permittivity: 10.9
Rough optical phonon energy: 36 meV
Electron polaron length: 3.97 nm
Hole polaron length: 1.57 nm
Haken shift of binding, first order: 0.180 meV
Haken shift of binding, full: 0.191 meV
Rough Luttinger gammas: 7.0, 2.1, 2.9
Heavy-hole mass along [100]: 0.357 m0
Heavy-hole mass along [111]: 0.833 m0
Four-band s-state reduced mass: 0.0456 m0
Four-band lower bound on binding: 3.73 meV
Lower bound / simple model: 0.786
Saddle field E_b/(8 e a): 0.504 kV/cm
Density of one pair per sphere: 1.46e+17 cm^-3
checks complete
```
